# Does a frequency-dependent permittivity maximum identify a relaxor?

**Question**

I measured the permittivity of a ceramic while heating it. The real part $\varepsilon'(T)$ has a broad maximum. When I raise the measuring frequency, the maximum moves to higher temperature and becomes lower. A Vogel–Fulcher law fits the peak temperatures better than an Arrhenius law and gives a positive freezing temperature. Is that enough to call the material a relaxor? If not, what else could produce such data, and how would I tell the difference?

**Answer**

No. The observations are compatible with a relaxor, but they do not establish one. A shifting maximum can arise from just two ingredients: a response that becomes faster on heating, and a response strength that decreases on heating. Neither requires interacting polar regions or freezing. I work through two systems that have both ingredients and are not relaxors, and then return to the Vogel–Fulcher fit.

Fields vary as $e^{i\omega t}$, the relative permittivity is $\varepsilon^*=\varepsilon'-i\varepsilon''$, and the response is linear. $E$ is an energy barrier, $F$ an electric field, and $x=(\omega\tau)^2$.

**Independent defect dipoles**

Let a defect have two orientations with dipole moments $\pm\mu$ along a fixed axis. A field component $F_a$ along that axis changes the two energies by $\mp\mu F_a$ and leaves the saddle between them unchanged. With $u=\mu F_a/kT$ and $\Gamma=\nu_0e^{-E/kT}$, where $\nu_0$ is the attempt rate, the hopping rates are $\Gamma e^{u}$ into the favoured state and $\Gamma e^{-u}$ out of it.

If $p$ is the difference of the two occupation probabilities, the probabilities are $(1\pm p)/2$, and

$$\dot p=\Gamma e^{u}(1-p)-\Gamma e^{-u}(1+p)=-2\Gamma p\cosh u+2\Gamma\sinh u .$$

To first order in the field, $\cosh u\to1$ and $\sinh u\to u$, so

$$\dot p=-\frac{p-u}{\tau},\qquad \tau=\frac{1}{2\Gamma}=\tau_0e^{E/kT},\qquad \tau_0=\frac1{2\nu_0}.$$

For an oscillating field this gives $p=u/(1+i\omega\tau)$. A dipole axis at angle $\theta$ to the macroscopic field contributes one factor $\cos\theta$ through $F_a$ and another through the projection of its moment. Random axes give $\langle\cos^2\theta\rangle=1/3$. For $n$ dilute dipoles per volume, with local-field corrections neglected and a constant background $\varepsilon_b$,

$$\varepsilon^*=\varepsilon_b+\frac{\Delta\varepsilon}{1+i\omega\tau},\qquad \Delta\varepsilon=\frac{n\mu^2}{3\varepsilon_0kT}.$$

The real part is $\varepsilon'=\varepsilon_b+\Delta\varepsilon/(1+x)$. Since $x\propto e^{2E/kT}$, we have $dx/dT=-2Ex/(kT^2)$. Setting the logarithmic derivative of the dipole part to zero gives

$$-\frac1T+\frac{2E}{kT^2}\frac{x}{1+x}=0
\quad\Rightarrow\quad \frac{x}{1+x}=\frac{kT}{2E}
\quad\Rightarrow\quad x=\frac{kT}{2E-kT}.$$

On the cold side the dipoles are too slow to follow the field. On the hot side they follow it, but thermal disorder reduces their polarization. Taking the square root and the logarithm of the peak condition gives

$$\ln\omega=-\ln\tau_0-\frac{E}{kT_m}+\frac12\ln\frac{kT_m}{2E-kT_m}.$$

The right side increases with $T_m$ for $kT_m<2E$, so a higher frequency means a higher peak temperature. The slope of an Arrhenius plot is slightly larger than the barrier:

$$E_{\rm loc}\equiv kT^2\frac{d\ln\omega}{dT}
=E+\frac{kT^2}{2}\left[\frac1T+\frac{k}{2E-kT}\right]
=E+\frac{kTE}{2E-kT}.$$

As round model parameters take $E=0.50$ eV, $\nu_0=10^{13}$ Hz, $n=5\times10^{19}$ cm$^{-3}$, $\mu/e=0.20$ nm and $\varepsilon_b=10$. The maximum moves from 260 K at 100 Hz to 373 K at 100 kHz, while its height falls from 10.53 to 10.36. The bump is small, but it has the shift and the falling height that you describe. At the 100 Hz peak the dipole–dipole energy at the mean spacing is about $0.013\,kT$, which supports treating most of the dipoles as independent. With random placement and random axes, about 4% of them still have a neighbour that couples by more than $kT$. These estimates neglect local fields. A Lorentz factor $[(\varepsilon_b+2)/3]^2=16$ would raise the coupling at the mean spacing to about $0.2\,kT$ and that share to about 45%, so independence would then require a lower concentration.

**Conducting grains with blocking boundaries**

Now consider layers in series. Layer 1, the grain boundary, occupies a fraction $f$ of the thickness; layer 2, the grain, occupies the rest. The total current density in a layer is $\sigma_jF_j+i\omega\varepsilon_0\varepsilon_jF_j$, which defines

$$\varepsilon_j^*=\varepsilon_j-\frac{i\sigma_j}{\omega\varepsilon_0}.$$

The current is the same in both layers and the mean field is $fF_1+(1-f)F_2$. Hence

$$\frac1{\varepsilon^*}=\frac f{\varepsilon_1^*}+\frac{1-f}{\varepsilon_2^*}.$$

Let the boundary block conduction, $\sigma_1=0$, and write $\vartheta=\varepsilon_0/\sigma_2$. Then

$$\frac1{\varepsilon^*}=\frac f{\varepsilon_1}+\frac{i\omega\vartheta(1-f)}{1+i\omega\vartheta\varepsilon_2}.$$

Combining the fractions and inverting gives

$$\varepsilon^*=\frac{\varepsilon_1}{f}\,
\frac{1+i\omega\vartheta\varepsilon_2}{1+i\omega\tau},\qquad
\tau=\frac{\varepsilon_0}{\sigma_2}\left[\varepsilon_2+\frac{(1-f)\varepsilon_1}{f}\right].$$

This is a Debye response, $\varepsilon^*=\varepsilon_\infty+(\varepsilon_s-\varepsilon_\infty)/(1+i\omega\tau)$. Its limits at low and high frequency are

$$\varepsilon_s=\frac{\varepsilon_1}{f},\qquad \frac1{\varepsilon_\infty}=\frac f{\varepsilon_1}+\frac{1-f}{\varepsilon_2}.$$

A spectrum taken at one temperature on one sample therefore cannot separate this interface from bulk dipoles with the same three constants.

Activated conduction alone does not give a maximum here. If $\varepsilon_1$ and $\varepsilon_2$ are independent of temperature, heating only shortens $\tau$, and $\varepsilon'$ climbs in a step from $\varepsilon_\infty$ to $\varepsilon_s$. With a fully blocking boundary, a maximum also needs a permittivity that varies with temperature. The case treated here is one that falls on heating, as in a ferroelectric above its transition. If the boundary leaks over a larger barrier than that of the grain, a maximum can appear even at constant permittivity, because the boundary's share of the voltage then shrinks on heating. I keep the boundary blocking here. Take the same Curie–Weiss permittivity in both layers and activated conduction in the grain:

$$\varepsilon=\frac{C}{T-T_0},\qquad \sigma=\sigma_0e^{-E/kT}.$$

With $A=(1-f)/f$ the general result reduces to

$$\varepsilon'=\varepsilon\left[1+\frac{A}{1+x}\right],\qquad \tau=\frac{\varepsilon_0\varepsilon}{f\sigma}.$$

For the temperature derivative we need $d\ln\varepsilon/dT=-1/(T-T_0)$. Because $x\propto(\varepsilon/\sigma)^2$,

$$\frac{d\ln x}{dT}=-\frac{2r}{T-T_0},\qquad r=1+\frac{E(T-T_0)}{kT^2}.$$

Writing $\ln\varepsilon'=\ln\varepsilon+\ln(1+x+A)-\ln(1+x)$ and differentiating,

$$\frac{d\ln\varepsilon'}{dT}=\frac1{T-T_0}\left[\frac{2Arx}{(1+x)(1+x+A)}-1\right].$$

The stationary points satisfy

$$x^2+(2+A-2Ar)x+1+A=0 .$$

Between the two roots $\varepsilon'$ rises with temperature. Heating lowers $x$, so the rise ends at the smaller root, which is the maximum. This reading takes $r$ to vary slowly compared with $x$, as it does for the peaks below. For $A\gg1$ and $x$ of order one or less, the condition simplifies to $x\simeq1/(2r-1)$.

A maximum also needs a rising part. The first term in the bracket equals $2Ar/[x+2+A+(1+A)/x]$, which is largest at $x=\sqrt{1+A}$. It exceeds one there if $2Ar>(1+\sqrt{1+A})^2$. Inserting $1+A=1/f$,

$$2r>\frac{1+\sqrt f}{1-\sqrt f}.$$

As $T\to T_0$ from above, $r\to1$, and the condition becomes $f<1/9$. With thinner boundaries than this, $\varepsilon'$ can rise at any temperature above $T_0$ for a suitable frequency. With thicker ones, the barrier term in $r$ must be large enough.

**A worked peak**

Take rough values for a BaTiO$_3$-like boundary-layer ceramic above its transition: $C=1.5\times10^5$ K, $T_0=385$ K, $E=0.50$ eV and $\sigma_0=20$ S/cm. A repeat length of 10 µm with boundaries of 200 nm gives $f=0.020$ and $A=49$. At 10 kHz the maximum lies at $T_m=560.7$ K, where $kT=0.04832$ eV. The grain permittivity and conductivity are

$$\varepsilon=\frac{1.5\times10^5}{560.7-385}\simeq854,\qquad
\sigma=20\,e^{-0.50/0.04832}=6.41\times10^{-4}\ \text{S/cm}.$$

The relaxation time follows as

$$\tau=\frac{(8.854\times10^{-14}\ \text{F/cm})(854)}{(0.020)(6.41\times10^{-4}\ \text{S/cm})}=5.89\times10^{-6}\ \text{s},$$

so $\omega\tau=0.370$ and $x=0.137$. For the stationarity condition,

$$r=1+\frac{(0.50)(175.7)}{(0.04832)(560.7)}=4.243,$$

and the quadratic is $x^2-364.8x+50=0$. Its smaller root is also 0.137. The height is

$$\varepsilon'=854\left(1+\frac{49}{1.137}\right)\simeq3.76\times10^4 ,$$

about 44 times the permittivity of the grain. The boundary acts as a thin capacitor, and the conducting grain serves as its contact.

The full set of peaks, by decades, is:

| Frequency | $T_m$ (K) | $\varepsilon'$ at peak |
|---|---:|---:|
| 100 Hz | 421 | $1.60\times10^5$ |
| 1 kHz | 478 | $6.88\times10^4$ |
| 10 kHz | 561 | $3.76\times10^4$ |
| 100 kHz | 682 | $2.26\times10^4$ |

The maximum moves up by 261 K and falls in height, although the model has no polar nanoregions, no freezing and no frequency dependence in $\varepsilon_1$ or $\varepsilon_2$.

**Why the Vogel–Fulcher fit does not settle it**

The Vogel–Fulcher law is $f_m=f_0\exp\{-E_V/[k(T-T_f)]\}$, with $f_m$ the measuring frequency. Its local Arrhenius energy is

$$kT^2\frac{d\ln f_m}{dT}=E_V\left(\frac{T}{T-T_f}\right)^2 .$$

For $T_f>0$ this energy grows on cooling towards $T_f$. The layered model can do the same. Its peaks obey

$$\omega=\frac{\sqrt x\,f\sigma_0e^{-E/kT}(T-T_0)}{\varepsilon_0C},$$

with $x$ the smaller root above, and therefore

$$E_{\rm loc}=E+\frac{kT^2}{T-T_0}+\frac{kT^2}{2}\frac{d\ln x}{dT},$$

where the last derivative is taken along the line of peaks. The second term diverges at $T_0$. For $f<1/9$, $x$ tends to a finite value there, so $T_m-T_0\propto\omega$ as $\omega\to0$. The peaks seem to freeze at $T_0$, but what happens is that $\varepsilon$, and with it $\tau$, diverges. In a ferroelectric with a first-order transition, such as BaTiO$_3$, the transition lies above $T_0$ and cuts this limit off before it is reached.

In the example the local energy is 0.80 eV at 100 Hz and 0.63 eV at 100 kHz, although the barrier is 0.50 eV throughout. An Arrhenius fit to seven frequencies, two per decade from 100 Hz to 100 kHz, returns 0.65 eV and misses the peak temperatures by up to 3.8 K. A Vogel–Fulcher fit reduces the largest miss to 1.4 K and returns $T_f\simeq82$ K. Both are least-squares fits to $\ln f_m$; a least-squares fit to the temperatures gives $T_f\simeq67$ K instead, and a random error of 1 K in each peak temperature would give it a standard error of about 13 K (about 31 K if only 1 to 100 kHz is fitted). Nothing in the model happens at 82 K. Nor is the number stable: if the same model is fitted from 1 to 100 kHz, $T_f$ drops to 32 K. Error-free data that obey a Vogel–Fulcher law would give the same $T_f$ in both windows, so repeating a fit on part of the data is worthwhile. Compare any change in $T_f$ with its fitting error, which can be large: when the peaks span only some 15 K, errors of a few tenths of a kelvin can spoil the comparison.

The defect dipoles behave differently. Their local energy, roughly $E+kT/2$, rises on heating, opposite to a law with positive $T_f$. The fit gives $T_f\simeq-4$ K. A $T_f$ that is positive by clearly more than its fitting error thus speaks against this simplest defect model with its constant background, but not against an interface. The background matters because the bump is small: for an absolute slope $d\varepsilon_b/dT$ of only $5\times10^{-4}$ K$^{-1}$, the same fit gives $T_f\simeq16$ K, and at twice that slope the 100 kHz maximum disappears.

The opposite error is also possible. Consider peaks that do follow a Vogel–Fulcher law, with round parameters $E_V=0.07$ eV, $T_f=220$ K and $f_0=10^{12}$ Hz. Between 100 Hz and 100 kHz they move only from 255 to 270 K. The prefactor of the local Arrhenius line is found by adding $E_{\rm loc}/kT$ to $\ln f_m$:

$$\ln f_A=\ln f_0+\frac{E_V}{k}\left[\frac{T}{(T-T_f)^2}-\frac1{T-T_f}\right]
=\ln f_0+\frac{E_VT_f}{k(T-T_f)^2}.$$

The last term is large near $T_f$. An Arrhenius fit to these peaks gives 2.7 eV and a prefactor near $10^{56}$ Hz, which cannot be a hopping attempt rate. Such a value rules out the independent defect dipoles above, but not every model with one fixed barrier. In the layered model the Arrhenius prefactor combines conductivity, permittivity and geometry, so it cannot be read as an attempt rate either. It is about $10^{10}$ Hz in the worked example. It becomes about $10^{35}$ Hz if the grain barrier is lowered to 0.25 eV and no transition is assumed above $T_0$, because the low-frequency peaks then lie very close to $T_0$. That case is a formal limit and not a realistic ceramic: the 100 Hz peak lies 0.04 K above $T_0$ with $\varepsilon'\approx10^8$, and the Arrhenius line misses the peak temperatures by up to 11 K.

**How to tell the cases apart**

First find out whether the dispersion belongs to the bulk. For the layered model with equal permittivities, the electric modulus $M^*=1/\varepsilon^*$ has the imaginary part

$$M''=\frac{1-f}{\varepsilon}\,\frac{y}{1+y^2},\qquad y=\frac{\omega\varepsilon_0\varepsilon}{\sigma}.$$

Its maximum over frequency, at $y=1$, is $M''_{\max}=(1-f)/(2\varepsilon)$. At 560.7 K this returns $\varepsilon=854$, while the 10 kHz permittivity is $3.76\times10^4$. The modulus peak lies at $\omega=\sigma/(\varepsilon_0\varepsilon)$, here about 1.35 MHz, so the measurement must reach well above the frequencies of the permittivity peaks. A Curie–Weiss law in the recovered value does not by itself point to an interface, because a conducting bulk with $f=0$ returns the same $\varepsilon$. If the recovered value follows a Curie–Weiss law over a range of temperature and also lies far below the measured $\varepsilon'$ at the peak, an interface is a good candidate. It is not proof, because a bulk Debye process with the same constants has the same modulus. The recovery also assumes a single barrier. A spread of barriers broadens and lowers the modulus peak, so the permittivity comes out too large: with a Gaussian spread of 0.05 eV, by about 55% at 430 K and 30% at 650 K. The Curie–Weiss constants found in this way are then only rough.

Changing the geometry breaks that equivalence. Keep the chemistry, grain conductivity and boundary width fixed, and double the repeat length, so that $f$ is halved. At a given temperature the low-frequency plateau $\varepsilon/f$ and the time $\tau$ both double. In the example the 10 kHz peak moves from 561 to 593 K and its height grows from $3.76\times10^4$ to $6.41\times10^4$. The factor is 1.7 and not 2 because the new peak lies at a higher temperature, where $\varepsilon$ is smaller. For a blocking layer at the electrodes, the corresponding experiment varies the sample thickness. A bulk response without size effects would not change. Real relaxors can have size effects, and grain growth may alter the chemistry, so geometry gives strong evidence but no certificate.

A bulk origin still leaves defect dipoles. The word relaxor makes a claim about the polar state: polar regions exist and fluctuate without a macroscopic ferroelectric transition in zero field, at least in the canonical case. The claim therefore needs evidence about that state, such as local polarization in a structure that is non-polar on average, a dependence on cooling with or without a field, or a polar state induced by a field. The shifting maximum belongs in that body of evidence, but it cannot replace it.

**How far to trust the ceramic numbers**

The Curie–Weiss constants are of the usual size for BaTiO$_3$, whose transition I place at roughly 400 K. A real sample would show the anomaly of that transition as well. The conduction parameters are less specific. They imply a mobility prefactor of 0.42 cm$^2$/Vs if $3\times10^{20}$ cm$^{-3}$ charges are mobile, close to a simple hopping estimate of 0.37 cm$^2$/Vs at 500 K. That is a heavy concentration, about 2% of the unit cells. The peak permittivity at 100 Hz is also very high, because the thin boundaries are assumed to keep the full Curie–Weiss permittivity of the grain, about 4100 at that temperature.

For the peak temperatures, and with the sizes assumed below, the assumption that matters most among those I varied is the single barrier. A Gaussian spread of 0.05 eV among grains in series raises the peak temperature by 23 K at 1 kHz and 25 K at 100 kHz. Boundary leakage with an assumed barrier of 1.0 eV and the same prefactor $\sigma_0$ as the grain lowers it by 0.03 K and 2.8 K at those frequencies, and widening each boundary by two Debye lengths, as a rough allowance for diffuse charge layers, lowers it by about 1 K. The leakage shift depends strongly on its prefactor: at 100 kHz it grows to 18 K for a prefactor ten times larger and to 57 K for one a hundred times larger. With all three included, the peaks still move up with frequency, but the fitted $T_f$ from 1 to 100 kHz falls from 32 K to about 1 K, mostly because of the leakage. Over the full range from 100 Hz to 100 kHz it falls from 82 K to about 41 K, here more because of the spread than the leakage; a fit to the temperatures gives about 30 K. With the leakage prefactor ten times larger it turns negative, about $-57$ K over the full range. The shift is thus robust against these changes, whereas the value of the false freezing temperature is not. An interface can produce a clearly positive $T_f$, but depending on the frequency window and the leakage the fitted value can also be close to zero or negative.

At an applied field of 1 V/cm each repeat length carries 1 mV, well below $kT/e\simeq36$ mV at the 100 Hz peak, so linear response is reasonable. Tunnelling through a 200 nm boundary is negligible. The remaining values are in the numerical output.

## Computed results

```
Ceramic: C=1.50e+05 K, T0=385 K, transition=400 K
Barrier=0.50 eV, sigma0=20 S/cm
Repeat=10 um, boundary=200 nm, f=0.020
Ceramic 100 Hz: Tm=421.2 K, eps'=1.595e+05
Ceramic 1000 Hz: Tm=477.7 K, eps'=6.883e+04
Ceramic 10000 Hz: Tm=560.7 K, eps'=3.764e+04
Ceramic 100000 Hz: Tm=681.8 K, eps'=2.258e+04
Ceramic total shift = 260.6 K
10 kHz peak: grain eps=853.6, kT=0.04832 eV
10 kHz peak: sigma=6.412e-04 S/cm, tau=5.893e-06 s
10 kHz peak: r=4.2429, x=0.1371
10 kHz peak: omega*tau=0.3703
10 kHz peak: loss tangent=0.362
10 kHz peak: eps from modulus=853.6
f halved, 10 kHz: Tm=592.6 K, eps'=6.408e+04
Ceramic local energy: 100 Hz 0.798 eV, 100 kHz 0.627 eV
Ceramic Arrhenius fit: E=0.651 eV, log10(f0/Hz)=9.84, misfit=3.75 K
Ceramic VF fit: Tf=81.5 K, E=0.462 eV
Ceramic VF fit: log10(f0/Hz)=8.87, misfit=1.41 K
Defects: E=0.50 eV, n=5.0e+19 cm^-3, mu/e=0.20 nm
Defects: attempt rate=1.0e+13 Hz, background=10.0
Defects 100 Hz: Tm=260.2 K, eps'=10.5259
Defects 1000 Hz: Tm=289.4 K, eps'=10.4716
Defects 10000 Hz: Tm=325.9 K, eps'=10.4175
Defects 100000 Hz: Tm=372.6 K, eps'=10.3637
Defects local energy at 10 kHz=0.5144 eV
Defects VF fit: Tf=-4.29 K
Defects: dipole coupling/kT at 100 Hz peak=0.0128
VF reference: E=0.07 eV, Tf=220 K, f0=1e+12 Hz
VF reference: Tm 255.3 to 270.4 K
VF reference, Arrhenius fit: E=2.71 eV, log10(f0/Hz)=55.6
Assumed: leakage barrier=1.00 eV, spread=0.05 eV
1000 Hz shifts: leakage -0.03 K, screening -0.87 K, spread +23.24 K
100000 Hz shifts: leakage -2.77 K, screening -1.31 K, spread +25.13 K
VF fit 1-100 kHz, ideal: Tf=32.1 K
VF fit 1-100 kHz, all three effects: Tf=0.9 K
Debye length at 100 Hz peak=5.26 nm
Mobile charges=3.0e+20 cm^-3, site occupation=1.92 %
Mobility prefactor: used 0.416, hopping at 500 K 0.371 cm2/Vs
Tunnelling exponent (0.5 eV, free mass)=1449
Applied 1 V/cm: 1.00 mV per repeat, kT/e=36.3 mV
Largest boundary field=5.0e-05 MV/cm
```
